# Uniform adsorption-energy distributions and the conditions for a Temkin isotherm

Suppose that a model of an atomic layer deposition reactor must predict how much water stays reversibly held on an oxide when its pressure falls tenfold. The modeller has to choose between one binding energy and a distribution of energies. With the parameters used below, a single energy of 0.8 eV gives a drop in coverage from 0.78 to 0.26 between 0.1 and 0.01 Torr, whereas a uniform spread from 0.5 to 1.1 eV gives a drop from 0.58 to 0.43. The second case nearly follows a straight line in $\ln P$. What must be settled is the slope of that line, its range, and how wide the distribution must be for the line to exist.

Consider independent sites, each holding at most one molecule. Let $E>0$ be the energy needed to remove a molecule, $T$ the temperature, $k$ Boltzmann's constant, and $P$ the partial pressure of an ideal gas of molecular mass $m$. Adsorption is reversible and molecular. The irreversible, self-limiting reaction of an ALD half-cycle is a different process, and the coverage found here does not count it.

The flux onto the surface follows from the Maxwell distribution of the velocity component $v$ towards it. With number density $n=P/kT$,

$$
J=n\sqrt{\frac{m}{2\pi kT}}\int_0^\infty v\,e^{-mv^2/2kT}\,dv
=n\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}
=\frac{P}{\sqrt{2\pi mkT}} .
$$

A site of area $a$ and sticking probability $s$ therefore receives molecules at the rate $rP$, where $r=sa/\sqrt{2\pi mkT}$. An occupied site empties at the rate $\nu e^{-E/kT}$, with prefactor $\nu$. The mean occupancy $\theta$ of a site obeys

$$
\frac{d\theta}{dt}=rP(1-\theta)-\nu e^{-E/kT}\theta .
$$

Setting the derivative to zero and dividing by $\nu e^{-E/kT}$ gives $K(E)P(1-\theta)=\theta$, hence the Langmuir isotherm

$$
\theta(E,P)=\frac{K(E)P}{1+K(E)P},\qquad
K(E)=K_0e^{E/kT},\qquad K_0=\frac{r}{\nu}.
$$

Now let $E$ be uniformly distributed between $E_1$ and $E_2$, with $W=E_2-E_1$, and let all sites share the same $s$, $a$ and $\nu$. Write $K_1=K(E_1)$, $K_2=K(E_2)$ and $w=W/kT$, so that $K_2/K_1=e^w$. The average is elementary because $dK/dE=K/kT$, which makes the occupancy a derivative:

$$
\frac{d}{dE}\ln(1+KP)=\frac{P}{1+KP}\frac{dK}{dE}=\frac{\theta}{kT}.
$$

The mean coverage is therefore

$$
\Theta(P)=\frac1W\int_{E_1}^{E_2}\theta\,dE
=\frac{kT}{W}\Big[\ln(1+KP)\Big]_{E_1}^{E_2}
=\frac1w\ln\frac{1+K_2P}{1+K_1P}.
$$

No approximation has been made beyond the model itself. Direct numerical integration over $E$ agrees with this formula to $4.4\times10^{-16}$ in coverage, the largest difference found for widths of 0.1, 0.6 and 1.1 eV, temperatures of 350, 450 and 600 K, and pressures from $10^{-7}$ to $10^3$ Torr.

To extract the intermediate regime, factor $K_2P$ out of the numerator:

$$
\Theta=\frac1w\left[\ln(K_2P)+\ln\!\left(1+\frac1{K_2P}\right)-\ln(1+K_1P)\right].
$$

If $K_1P\ll1\ll K_2P$, the last two logarithms are small, and what remains is the Temkin form

$$
\Theta_T=\frac1w\ln(K_2P)=\frac{kT}{W}\ln P+\frac{kT}{W}\ln K_2 .
$$

The double inequality requires $e^w=K_2/K_1\gg1$. An intermediate pressure is thus not sufficient by itself: the distribution must be much wider than $kT$. The error of the line is

$$
\Theta_T-\Theta=\frac1w\left[\ln(1+K_1P)-\ln\!\left(1+\frac1{K_2P}\right)\right].
$$

Both logarithms are positive, so the magnitude of their difference cannot exceed the larger one. Since $\ln(1+y)\le y$ for $y\ge0$,

$$
|\Theta_T-\Theta|\le\frac1w\max\!\left(K_1P,\frac1{K_2P}\right).
$$

The line lies below the true coverage at low pressure and above it at high pressure. The two errors cancel where $K_1P=1/(K_2P)$, at $P_{\rm mid}=1/\sqrt{K_1K_2}$.

Outside the linear range the closed formula keeps the correct limits. When $K_2P\ll1$, both logarithms in it can be expanded, and

$$
\Theta\simeq\frac{(K_2-K_1)P}{w},
$$

which is Henry's law with the average Langmuir constant. When $K_1P\gg1$, use $K_2/K_1=e^w$ to write

$$
\begin{aligned}
\Theta&=\frac1w\left[w+\ln\frac{1+1/(K_2P)}{1+1/(K_1P)}\right],\\
1-\Theta&\simeq\frac1{wP}\left(\frac1{K_1}-\frac1{K_2}\right).
\end{aligned}
$$

The remaining vacancies then sit mainly on the weak sites. For $W\to0$ all sites have the same occupancy and the Langmuir isotherm returns. To see how fast, let $y=\ln[K(E_m)P]$ with $E_m=(E_1+E_2)/2$, and average $\theta(y+u)$ over $-w/2<u<w/2$. The linear term vanishes by symmetry and the mean of $u^2$ is $w^2/12$, so the first correction to Langmuir is $(w^2/24)\,d^2\theta/dy^2$.

The extent of the straight section follows from the slope. Differentiating the closed formula gives

$$
\frac{d\Theta}{d\ln P}=\frac1w\left[\frac{K_2P}{1+K_2P}-\frac{K_1P}{1+K_1P}\right].
$$

The bracket is the occupancy of the strongest sites minus that of the weakest. Let $x=\ln(P/P_{\rm mid})$; then $\ln(K_2P)=x+w/2$ and $\ln(K_1P)=x-w/2$. With $e^z/(1+e^z)=[1+\tanh(z/2)]/2$, $A=(x+w/2)/2$ and $B=(x-w/2)/2$, the bracket becomes

$$
\frac{\tanh A-\tanh B}{2}
=\frac{\sinh(A-B)}{2\cosh A\cosh B}
=\frac{\sinh(w/2)}{\cosh x+\cosh(w/2)},
$$

because $A-B=w/2$, $A+B=x$ and $2\cosh A\cosh B=\cosh(A+B)+\cosh(A-B)$. Therefore

$$
w\frac{d\Theta}{d\ln P}=\frac{\sinh(w/2)}{\cosh x+\cosh(w/2)} .
$$

This is largest at $x=0$, where it equals $\tanh(w/4)$. There $\Theta=1/2$, since $K_2P_{\rm mid}=e^{w/2}$ and $K_1P_{\rm mid}=e^{-w/2}$ give $(1+e^{w/2})/(1+e^{-w/2})=e^{w/2}$. Requiring the slope to lie within a fraction $\delta$ of the Temkin value $1/w$ gives

$$
\cosh x\le\frac{\sinh(w/2)}{1-\delta}-\cosh(w/2).
$$

A solution exists if the central slope itself qualifies, $\tanh(w/4)\ge1-\delta$, or $w\ge4\,\mathrm{artanh}(1-\delta)$. For $\delta=0.05$ this means $w\ge7.33$. For large $w$ both hyperbolic functions of $w/2$ approach $e^{w/2}/2$, and for large $x$ so does $\cosh x$ approach $e^x/2$; the half-width of the window is then $x\simeq w/2-\ln[(1-\delta)/\delta]$. Even a Langmuir curve has an inflection in $\ln P$ and looks straight near it. The mark of the Temkin regime is a slope of $1/w$ over an extended range.

The physical content is a filling front. A site is half occupied when $K(E)P=1$, at the energy

$$
E^*=-kT\ln(K_0P).
$$

Sites bound more strongly than $E^*$ by several $kT$ are nearly full, and those bound more weakly by several $kT$ are nearly empty. Replacing the smooth occupancy by a step gives $\Theta=(E_2-E^*)/W$, and since $E_2+kT\ln(K_0P)=kT\ln(K_2P)$, this is the Temkin formula. Each factor of $e$ in pressure lowers the front by $kT$ and fills a further fraction $kT/W$ of the sites.

The same picture shows what a different energy density $g(E)$ would do. From $\partial\theta/\partial\ln P=\theta(1-\theta)$,

$$
\frac{d\Theta}{d\ln P}=\int g(E)\,\theta(1-\theta)\,dE\simeq kT\,g(E^*).
$$

The function $\theta(1-\theta)=kT\,\partial\theta/\partial E$ is a peak at $E^*$ of area $kT$, so the last form holds when $g$ varies little over a few $kT$. For independent sites, a straight isotherm thus reports a density that is flat after smoothing over a few $kT$, in the part of the distribution that the front has crossed. Finer structure stays hidden: equal numbers of sites at discrete energies $3kT$ apart would, away from the edges, give a slope within 4% of that of a uniform density; the ripple passes 5% near a spacing of $3.2kT$. Nor does the line show how the energies not yet reached are distributed.

It is often useful to state the conditions in terms of coverage. Exponentiating the closed formula gives $e^{w\Theta}(1+K_1P)=1+K_2P$. Collecting the terms in $P$, and then using $K_1=K_2e^{-w}$,

$$
P=\frac{e^{w\Theta}-1}{K_2-K_1e^{w\Theta}}
=\frac{e^{w\Theta}}{K_2}\,
\frac{1-e^{-w\Theta}}{1-e^{-w(1-\Theta)}} .
$$

The first factor is the Temkin relation. The second is close to one if $w\Theta\gg1$ and $w(1-\Theta)\gg1$: the front must be several $kT$ from both edges of the distribution.

This inverse also gives the isosteric heat, $q=kT^2(\partial\ln P/\partial T)_\Theta$, for $s$ and $\nu$ independent of temperature. Take the logarithm,

$$
\ln P=\ln(e^{w\Theta}-1)-\ln\!\left(1-e^{-w(1-\Theta)}\right)-\ln K_2 .
$$

Because $K_0\propto T^{-1/2}$, one has $d\ln K_2/dT=-1/(2T)-E_2/(kT^2)$, so the last term contributes $E_2+kT/2$ to $q$. The other terms depend on $T$ through $w$, with $kT^2\,dw/dT=-W$. Their derivative with respect to $w$ is

$$
\frac{\Theta e^{w\Theta}}{e^{w\Theta}-1}-\frac{1-\Theta}{e^{w(1-\Theta)}-1}
=\Theta+\frac{\Theta}{e^{w\Theta}-1}-\frac{1-\Theta}{e^{w(1-\Theta)}-1}.
$$

Hence

$$
q=E_2+\frac{kT}{2}-W\Theta
-W\left[\frac{\Theta}{e^{w\Theta}-1}-\frac{1-\Theta}{e^{w(1-\Theta)}-1}\right].
$$

In the linear range the bracket is small and the heat falls linearly with coverage, tracking the energy of the front.

For numbers, take water of mass 18.015 u at 450 K, with $E_1=0.5$ eV, $E_2=1.1$ eV, $\nu=10^{13}$ s$^{-1}$, $a=0.1$ nm$^2$ and $s=1$. These are rough inputs meant for molecular water on hydroxylated alumina, not a calculated or measured energy distribution. Here $kT=0.03878$ eV and $w=0.60/0.03878=15.47$. The arrival rate per site is $r=3.90\times10^5$ s$^{-1}$ Torr$^{-1}$, so

$$
K_0=\frac{3.90\times10^5}{10^{13}}=3.90\times10^{-8}\ \mathrm{Torr}^{-1}.
$$

The Boltzmann factors give $K_1=0.0155$ and $K_2=8.14\times10^4$ Torr$^{-1}$, and the middle of the isotherm lies at $P_{\rm mid}=0.0281$ Torr, or 3.75 Pa. At 0.1 Torr, $K_2P=8141$ and $K_1P=0.00155$, so

$$
\Theta=\frac{1}{15.47}\ln\frac{8142}{1.00155}=0.582 .
$$

The Temkin line differs from this by $9\times10^{-5}$ in coverage. The front is at 0.751 eV, and the step picture gives $(1.1-0.751)/0.6=0.582$ as well. The single-energy coverages quoted at the start use $K(E_m)=1/P_{\rm mid}$: at 0.1 Torr, $P/P_{\rm mid}=3.55$ and $\theta=3.55/4.55=0.78$; at 0.01 Torr, $0.355/1.355=0.26$.

The Temkin slope is $1/w=0.0646$ per unit of $\ln P$, or 0.149 per decade. The slope stays within 5% of this from $2.3\times10^{-4}$ to 3.4 Torr, a span of 4.2 decades in which the coverage rises from 0.19 to 0.81. Beyond it the line soon fails: at $10^{-6}$ Torr it gives $-0.16$ where the coverage is 0.005, and at 100 Torr it gives 1.03 where the coverage is 0.97. At this temperature a 5% window of any extent needs $W$ above 0.284 eV.

The heat at half coverage is 0.819 eV, equal to $E_m+kT/2$ because the bracket in $q$ vanishes by symmetry. At $\Theta=0.3$ the full and linear expressions give 0.938 and 0.939 eV. At $\Theta=0.1$ they give 1.043 and 1.059 eV, a difference of 0.016 eV caused by the nearby upper edge of the distribution.

Linearity does not prove that the sites differ. Let all sites be identical, with a mean-field repulsion that lowers the binding energy as $E=E_2-W\theta$. The Langmuir condition becomes

$$
\ln\frac{\theta}{1-\theta}+w\theta=\ln(K_2P),\qquad
\frac{d\theta}{d\ln P}=\frac1{w+1/[\theta(1-\theta)]}.
$$

For $w\theta(1-\theta)\gg1$ the slope is again close to $1/w$. At half coverage it is $1/(w+4)$, here 0.118 per decade against 0.149. With these numbers $w\theta(1-\theta)$ never exceeds 3.9, so the slope stays at least 20% below $1/w$; the curve is nearly straight all the same, its slope remaining within 5% of the central value over 3.9 decades. The heat alone does not separate the models in the linear range either: differentiating $\ln P$ at fixed $\theta$ gives $q=E_2+kT/2-W\theta$. Heat and isotherm together can separate these two models. For the uniform distribution, the width $kT/(d\Theta/d\ln P)$ read from the slope nearly equals the fall of the heat per unit coverage, $W$. For repulsion it is $W+4kT$ at half coverage, here 0.755 eV against 0.60 eV; the relative difference becomes small when $W\gg4kT$. This test relies on a prefactor common to all sites: non-interacting sites with the same uniform distribution, but with $\nu$ falling exponentially by a factor $e^4\approx55$ from the weakest to the strongest, also give 0.755 eV from the slope and 0.60 eV from the heat. If the saturation uptake is known, a fit of the line alone yields an effective width, whose origin needs other evidence; otherwise it yields only the ratio of saturation uptake to width. The mean field stands for long-range forces. If the same repulsion came only from the four nearest neighbours on a square lattice, it would be nearly $4kT$ per pair, and the molecules would order and hold the coverage near one half over several decades of pressure instead of following a line.

Real sites can both differ and interact. If every energy is lowered by $u\Theta$, as for interacting molecules on randomly mixed sites in mean field, then $\ln P$ is replaced by $\ln P-u\Theta/kT$. In the linear range,

$$
w\Theta=\ln(K_2P)-\frac{u\Theta}{kT}
\quad\Rightarrow\quad
\Theta=\frac{\ln(K_2P)}{w+u/kT}.
$$

Repulsion widens the effective distribution and attraction narrows it. At 0.1 Torr, $u=+0.1$ eV lowers the coverage from 0.58 to 0.50, and $u=-0.1$ eV, the sign expected if hydrogen bonding between molecules dominates, raises it to 0.70.

An uncertain prefactor can matter more. Raising the common $\nu$ a hundredfold divides $K_2$ by 100 and shifts the line by $-\ln(100)/w=-0.30$. The coverage at 0.1 Torr falls to 0.29, half its former value. If instead $\nu$ rises exponentially with $E$, by a factor of 100 from the weakest to the strongest site with its value at $E_m$ held fixed, $\ln K$ is still uniformly distributed, but over the smaller width

$$
w_{\rm eff}=w-\ln\frac{\nu(E_2)}{\nu(E_1)}=15.47-4.61=10.87 .
$$

The central slope grows to 0.210 per decade, while the coverage at 0.1 Torr moves only to 0.615, because that pressure is close to the fixed midpoint. What the isotherm measures is thus the distribution of $\ln K$; turning it into energies requires knowledge of $\nu(E)$.

The shape of the distribution matters as well. A Gaussian of the same mean and variance, with standard deviation $W/\sqrt{12}=0.173$ eV, gives a coverage of 0.604 and a slope of 0.185 per decade. The slope is steeper because the Gaussian density at the front exceeds $1/W$. Its coverage changes little because 0.1 Torr is near $P_{\rm mid}$, where every distribution symmetric about $E_m$ gives one half. A skewed distribution is not held to that value and can shift the coverage more.

If water dissociates into two fragments on neighbouring sites, adsorption needs two vacancies and desorption two fragments. Suppose that sites of equal energy form large patches, on which the fragments mix freely. The balance $KP(1-\theta)^2=\theta^2$ then gives $\theta/(1-\theta)=\sqrt{KP}$. (An isolated pair of sites would be either empty or full, and would follow the Langmuir law with $KP$ itself.) With $E$ now the energy per molecule and $K$ kept the same, the logarithm of $\sqrt{KP}$ spans $w/2$, and the same integral yields

$$
\Theta=\frac2w\ln\frac{1+\sqrt{K_2P}}{1+\sqrt{K_1P}}
\simeq\frac1w\ln(K_2P)
$$

when $\sqrt{K_1P}\ll1\ll\sqrt{K_2P}$. The square root halves the logarithm but also halves the width, so the Temkin slope survives. The front is twice as blurred: the central slope is $\tanh(w/8)/w$, or 0.143 per decade, and the coverage at 0.1 Torr is 0.578. The range in which the slope stays within 5% of $1/w$ shrinks from 4.2 decades to 1.2.

For a real alumina process, several of the inputs need care. The prefactor of $10^{13}$ s$^{-1}$ is at the low end for a molecule that gains rotational and translational freedom on leaving, and a value near $10^{15}$ s$^{-1}$ is plausible. With $s=1$ and this site area, detailed balance ties $10^{13}$ s$^{-1}$ to an adsorbate that keeps nearly all its in-plane translational and rotational freedom; a localized molecule with illustrative harmonic modes (frustrated translations of 60 to 200 cm$^{-1}$, librations of 300 to 600 cm$^{-1}$) gives roughly $2\times10^{14}$ to $10^{16}$ s$^{-1}$, and a coverage at 0.1 Torr of 0.37 to 0.13. Of the departures sized here, this one moves the coverage at 0.1 Torr furthest. Real alumina also holds hydroxyl groups more strongly than the upper energy chosen here; they must be counted separately. With the inputs fixed, the coverage at 0.1 Torr is 0.72 at 400 K and 0.44 at 500 K, so a reactor temperature uncertain by tens of kelvin matters as well. Multilayers do not: with a saturation pressure of roughly 7000 Torr at 450 K, $P/P_{\rm sat}$ is about $10^{-5}$.

Equilibrium must also have time to form. The rate equation relaxes at the rate $rP+\nu e^{-E/kT}$, slowest for the strongest sites. Their settling time is 26 μs at 0.1 Torr and 10 ms at the low end of the linear window, provided that the surface really sees the stated pressure. In a deep trench, gas transport can take longer. After the water is removed completely, with no readsorption, the strongest sites hold a molecule for 0.21 s on average and the weakest for $4\times10^{-8}$ s. With these inputs and no readsorption, a purge of 0.3 s after equilibrium at 0.1 Torr leaves a coverage of 0.007, about 1% of the initial water, although the strongest sites still keep 24% of theirs. Repeated readsorption on the way out of a trench can leave much more. For the purge, the rate equation, not the isotherm, should be used, together with gas transport where molecules readsorb. With $\nu=10^{15}$ s$^{-1}$ the longest of these times would be only 2 ms, and the same purge would remove nearly all of this water.

## Numbers as computed

```
Inputs: T = 450 K, E1 = 0.5 eV, E2 = 1.1 eV, nu = 1e+13 1/s
Inputs: site area = 0.1 nm2, sticking = 1.0, mass = 18.015 u
kT = 0.03878 eV; W = 0.60 eV; w = W/kT = 15.473
Site arrival rate = 3.9014e+05 1/(s Torr)
K0 = 3.9014e-08 1/Torr
K1 = 1.5523e-02 1/Torr; K2 = 8.1411e+04 1/Torr
1/K2 = 1.228e-05 Torr; 1/K1 = 6.442e+01 Torr
P_mid = 2.8130e-02 Torr = 3.750 Pa
Largest |closed formula - integral| = 4.4e-16
P (Torr) | coverage by integral | closed formula | Temkin
1e-06 | 0.00506 | 0.00506 | -0.16211
1e-05 | 0.03849 | 0.03849 | -0.01329
1e-03 | 0.28513 | 0.28513 | 0.28434
1e-02 | 0.43323 | 0.43323 | 0.43316
1e-01 | 0.58188 | 0.58188 | 0.58197
1e+00 | 0.72979 | 0.72979 | 0.73079
1e+02 | 0.96786 | 0.96786 | 1.02842
K1 P = 1.552e-03, K2 P = 8.141e+03 at P = 0.1 Torr
Temkin minus integral at 0.1 Torr = 9.23e-05
Filling front E* at 0.1 Torr = 0.7508 eV
Temkin slope 1/w = 0.06463 per ln P = 0.1488 per decade
Central slope / Temkin slope = 0.99913
Window with slope within 5%: 2.334e-04 to 3.390e+00 Torr
Window width = 4.16 decades
Coverage at window ends = 0.1936, 0.8064
Least w for such a window = 7.327; least W = 0.2841 eV
Coverage | isosteric heat (eV) | linear heat formula (eV)
0.1 | 1.0432 | 1.0594
0.3 | 0.9376 | 0.9394
0.5 | 0.8194 | 0.8194
0.7 | 0.7011 | 0.6994
0.9 | 0.5956 | 0.5794
Mean-field repulsion, central slope = 0.1182 per decade
Effects left out; reference coverage at 0.1 Torr = 0.5819
Lateral energy +0.1 eV (+ repels): coverage = 0.4988
Lateral energy -0.1 eV (+ repels): coverage = 0.6976
Gaussian energies, std 0.1732 eV: coverage = 0.6040
Gaussian slope at 0.1 Torr = 0.1845 per decade
Common nu = 1e15 1/s: coverage = 0.2851
nu rising 100-fold from E1 to E2: coverage = 0.6154
Same trend: w_eff = 10.868, slope = 0.2100 per decade
Dissociation into pairs: coverage = 0.5784
Dissociation, central slope = 0.1427 per decade
Multilayer scale P/Psat (Psat ~ 7000 Torr, rough) = 1.4e-05
Coverage at 400 K and 0.1 Torr = 0.7239
Coverage at 500 K and 0.1 Torr = 0.4393
Settling time, strongest site, 0.1 Torr = 2.56e-05 s
Settling time, strongest site, window low end = 1.04e-02 s
Residence time, strongest site = 0.209 s
Residence time, weakest site = 3.98e-08 s
```
